# Steady acid–quencher neutralization with a partially reactive contact

## Problem

In a chemically amplified resist, an acid can be neutralized when it meets a basic quencher. Treat the two species as spheres diffusing independently in a uniform film, with coefficients $D_A$ and $D_Q$. They can react when their centres are a distance $R$ apart, and cannot come closer. There is no other force between them, and neutralization is irreversible.

Let $n$ be the quencher concentration far from an acid, and $c(r)$ the mean quencher concentration at distance $r$ from it. Contact is only partially reactive: the reaction rate per acid is $k_{\rm int}c(R)$. This defines the intrinsic constant $k_{\rm int}$, with dimensions of volume per time. The observed constant $k$ is defined by writing the same rate as $kn$.

1. Find the steady profile $c(r)$ and the observed constant $k$.
2. Find every value of $k_{\rm int}$ that makes the neutralization rate half of its fully diffusion-limited value, with $D_A$, $D_Q$, $R$ and both bulk concentrations held fixed.
3. An acid and a quencher have just arrived at contact. What is the probability that they eventually react with each other rather than separate for good?
4. Take $D_A=1.0\ \mathrm{nm^2/s}$, $D_Q=0.2\ \mathrm{nm^2/s}$, $R=0.5$ nm and $n=0.020\ \mathrm{nm^{-3}}$. Evaluate the rate constants and acid lifetimes for the case found in question 2. What fraction of the acid survives a 60 s bake? Which neglected effects matter?

## Hints

**Hint 1.** Follow the separation of the pair, not the two positions. What is the variance of a difference of two independent displacements?

**Hint 2.** In a steady state, the same number of quenchers per second must cross every sphere around the acid.

**Hint 3.** The concentration at contact is unknown. Do not set it to zero or to $n$; let the balance between arrival and reaction determine it.

**Hint 4.** For question 3, imagine releasing one quencher per second at contact, with none supplied from far away. Each must either react or escape.

## Full solution

### The diffusion coefficient of the pair

Along one coordinate, the acid displacement in time $t$ has variance $2D_At$ and the quencher displacement has variance $2D_Qt$. The displacements are independent, so the variance of their difference is the sum:

$$2D_At+2D_Qt=2(D_A+D_Q)t.$$

The separation therefore diffuses with the mutual coefficient

$$D=D_A+D_Q.$$

We may now hold the acid at the origin and let quenchers diffuse around it with coefficient $D$. This is exact for one pair. With many quenchers it is an approximation that requires a dilute system, because each step of the acid shifts all the separations together. Another effect of finite density, competition between quenchers, is estimated below for a steady acid supply.

### The steady profile

The outward current density is $-D\,dc/dr$. The number of quenchers crossing a sphere of radius $r$ inward per unit time is therefore

$$\Phi=4\pi r^2D\frac{dc}{dr}.$$

It is positive when the concentration rises outward. No quenchers are created or lost between two spheres outside contact, so $\Phi$ is independent of $r$. Dividing by $4\pi r^2D$ and integrating gives

$$\frac{dc}{dr}=\frac{\Phi}{4\pi D r^2},\qquad
c(r)=C-\frac{\Phi}{4\pi Dr}.$$

Far away $c\to n$, which fixes $C=n$. At contact,

$$c(R)=n-\frac{\Phi}{4\pi DR}=n-\frac{\Phi}{k_D},\qquad k_D\equiv4\pi DR.$$

Every quencher that arrives in the steady state must be consumed, so the boundary condition is

$$\Phi=k_{\rm int}c(R).$$

Insert the contact concentration and collect the terms in $\Phi$:

$$\Phi=k_{\rm int}n-\frac{k_{\rm int}}{k_D}\Phi,$$

$$\Phi\,\frac{k_D+k_{\rm int}}{k_D}=k_{\rm int}n,$$

$$\Phi=\frac{k_{\rm int}k_D}{k_{\rm int}+k_D}\,n.$$

Since $\Phi=kn$ by definition,

$$\boxed{k=\frac{k_{\rm int}k_D}{k_{\rm int}+k_D}},\qquad
\frac1k=\frac1{k_D}+\frac1{k_{\rm int}}.$$

Transport and reaction act as two resistances in series. Substituting $\Phi$ into the profile, with $4\pi D=k_D/R$, gives

$$c(r)=n\left[1-\frac Rr\,\frac{k_{\rm int}}{k_{\rm int}+k_D}\right],\qquad
c(R)=n\frac{k_D}{k_{\rm int}+k_D}.$$

Two limits show what the formula contains. If $k_{\rm int}\ll k_D$, diffusion refills the contact region faster than reaction empties it. Then $c(R)\to n$ and $k\to k_{\rm int}$. If $k_{\rm int}\gg k_D$, quenchers react almost as soon as they arrive. Then $c(R)\to0$ and $k\to k_D$. This second limit is the fully diffusion-limited rate.

### The half-rate condition

The rate of neutralization per volume is $k$ times the acid and quencher concentrations. These are held fixed in the comparison, so the ratio of rates is

$$\frac{k}{k_D}=\frac{k_{\rm int}}{k_{\rm int}+k_D}.$$

Setting it to one half gives

$$2k_{\rm int}=k_{\rm int}+k_D\quad\Longrightarrow\quad
\boxed{k_{\rm int}=k_D=4\pi DR}.$$

Each step can be reversed, so this value gives exactly half the limiting rate, and no other value does. The contact concentration is then $n/2$. Reaction proceeds with the same constant $4\pi DR$ as in the comparison case, but acts on half the bulk concentration.

The $D$ in this condition is the mutual coefficient. Using $D_A$ alone would be correct only for immobile quenchers. The condition also ties a chemical constant to a transport constant: if temperature or polymer composition changes one without changing the other in proportion, the factor of one half is lost.

### The fate of a contact pair

Release one quencher per second at contact and supply none from infinity. Outside contact, the steady concentration $g(r)$ must vanish far away, so $g(r)=g(R)R/r$. The escape rate is the outward flux,

$$-4\pi r^2D\frac{dg}{dr}=4\pi DR\,g(R)=k_Dg(R).$$

The reaction rate is $k_{\rm int}g(R)$. The two rates must add up to the supply, so the fraction that reacts is

$$p=\frac{k_{\rm int}g(R)}{k_{\rm int}g(R)+k_Dg(R)}
=\frac{k_{\rm int}}{k_{\rm int}+k_D}.$$

Comparison with the rate ratio gives $k=pk_D$. In the half-rate case $p=1/2$: half of the isolated pairs that reach contact react with each other, and half separate for good. At finite density another quencher may take the acid first; if it is removed in this way at the rate $kn$, $p$ falls to 0.47 for the resist numbers below. This probability includes all later returns to contact. It is not the chance of reaction in a single collision.

A numerical solution of the radial diffusion equation was made for $k_{\rm int}/k_D=0.1$, 1 and 10. It gave $k/k_D=0.0909$, 0.5000 and 0.9091. Separate solutions with the source at contact gave the same three values for $p$. The approach to the diffusion limit is gradual: an intrinsic constant ten times $k_D$ still leaves the rate about 9% below that limit.

### Numbers for a resist

The mutual coefficient is $D=1.0+0.2=1.2\ \mathrm{nm^2/s}$. Thus

$$k_D=4\pi(1.2)(0.5)=7.54\ \mathrm{nm^3/s}.$$

The half-rate condition sets $k_{\rm int}$ to this same value, and the observed constant is

$$k=\tfrac12(7.54)=3.77\ \mathrm{nm^3/s}.$$

One cubic nanometre is $10^{-24}$ L. Multiplication by this factor and by Avogadro's constant gives $k=2.27$ L/(mol s), against 4.54 L/(mol s) in the diffusion limit. The contact concentration is $0.010\ \mathrm{nm^{-3}}$, half the bulk value.

If acid is scarce, $n$ stays nearly constant and the acid concentration decays as $e^{-knt}$. The lifetimes are

$$\frac1{kn}=\frac1{3.77\times0.020}=13.3\ \mathrm{s},\qquad
\frac1{k_Dn}=6.6\ \mathrm{s}.$$

After 60 s, the surviving fraction is $e^{-60/13.26}=1.1\%$ in the half-rate case and 0.012% in the diffusion limit. Half the rate constant does not mean half the neutralized acid. With steady rate constants, the exponent is halved, so the surviving fraction becomes the square root of its diffusion-limited value. The absolute amounts neutralized are both close to 100%, while the small residues differ by a factor of about 90 in this steady-rate estimate. The diffusion-limited residue, and hence this factor, is sensitive to the early transient (Variation 1).

### What the simple model leaves out

**Depletion of quencher.** Suppose the initial acid concentration is $a_0=0.002\ \mathrm{nm^{-3}}$, as a model of the dimly exposed side of a line edge. Each reaction removes one acid and one quencher, so

$$\frac{da}{dt}=-k\,a\,(n-a_0+a).$$

At most $a_0/n=10\%$ of the quencher can be consumed. Integrating this equation raises the surviving acid fraction from 1.1% to 1.5%. A modest loss of quencher has a larger relative effect on the residue because it acts in an exponent.

**Competition between quenchers.** To estimate this effect, consider the acid concentration around one quencher when acid is supplied steadily and uniformly. The other quenchers remove acid at a rate $kn$ per acid. Far away, supply and removal balance. The deviation $\delta$ from the distant concentration therefore obeys

$$D\nabla^2\delta=kn\,\delta,\qquad
\delta\propto\frac{e^{-\kappa(r-R)}}r,\qquad
\kappa^2=\frac{kn}{D}.$$

At contact, $-\delta'/\delta=1/R+\kappa$ replaces $1/R$, so $k_D$ is replaced by $k_D(1+\kappa R)$. Here $\kappa R=0.125$. With $k_{\rm int}=k_D$ held fixed, the rate changes by the factor

$$\frac{2(1+\kappa R)}{2+\kappa R}=1.06.$$

A bake after exposure has no such steady acid supply, so this 6% applies only to the steady-supply problem. It gives neither the size nor the sign of the density effect on survival during the bake.

**Comparison with real resists.** The diffusion coefficients, contact distance and quencher concentration are assumed values for illustration, not measurements on a particular resist. They give an acid diffusion length $\sqrt{2D_At}=11$ nm along one coordinate in 60 s, without neutralization. The value of $k_{\rm int}$ was chosen to meet the half-rate condition; it is not a measured proton-transfer constant. If proton transfer at contact is much faster, the observed constant approaches $k_D$ instead. A real film also changes as its polymer is deprotected, so $D$ need not stay uniform or constant. If $D$ doubles while $k_{\rm int}$ stays fixed, the new constant is

$$\frac{k_{\rm int}(2k_D)}{k_{\rm int}+2k_D}=\frac23k_D
\quad\text{when }k_{\rm int}=k_D.$$

This is $4/3$ of the old value $k_D/2$, not twice it, because the reaction resistance has not changed.

## Variation 1: before the profile is steady

**Question.** At $t=0$ the quenchers are uniformly distributed outside contact. For $k_{\rm int}=k_D$, how does the rate constant approach its steady value?

**Solution.** Write $c=n(1-w)$. The deficit $w$ obeys the diffusion equation, starts at zero and vanishes far away. In spherical symmetry, $rw$ obeys the one-dimensional diffusion equation. Its Laplace transform, with variable $s$, therefore gives

$$\hat w=b\,\frac Rr e^{-q(r-R)},\qquad q=\sqrt{s/D}.$$

At contact, $-\hat w'(R)=b(1/R+q)$. The boundary condition $4\pi R^2D\,c'(R)=k_Dc(R)$, divided by $n$, becomes

$$k_D(1+qR)b=k_D\left(\frac1s-b\right),\qquad
b=\frac1{s(2+qR)}.$$

The time-dependent constant is $k(t)=k_Dc(R,t)/n$, so its transform is

$$\hat k=k_D\left(\frac1s-b\right)
=\frac{k_D}{s}\frac{1+qR}{2+qR}
=\frac{k_D}{2}\left[\frac1s+\frac{qR}{s(2+qR)}\right].$$

With $\alpha=2\sqrt D/R$, the last term in brackets is $1/[\sqrt s(\sqrt s+\alpha)]$. It is the transform of

$$h(t)=e^{\alpha^2t}\operatorname{erfc}(\alpha\sqrt t).$$

To verify this, differentiate: $h'=\alpha^2h-\alpha/\sqrt{\pi t}$, with $h(0)=1$. The transform of $1/\sqrt{\pi t}$ is $1/\sqrt s$, so $s\hat h-1=\alpha^2\hat h-\alpha/\sqrt s$. Hence

$$\hat h=\frac{1-\alpha/\sqrt s}{s-\alpha^2}
=\frac{1}{\sqrt s(\sqrt s+\alpha)}.$$

The result is

$$k(t)=\frac{k_D}{2}\left[1+e^{\alpha^2t}\operatorname{erfc}(\alpha\sqrt t)\right].$$

At $t=0$ the bracket is 2 and $k=k_D=k_{\rm int}$: the contact region has not yet been depleted. At late times $h\simeq1/(\alpha\sqrt{\pi t})=R/(2\sqrt{\pi Dt})$, so the excess falls slowly, as $t^{-1/2}$. The factor of one half belongs to the steady state.

For the resist numbers, the mean excess over the first 13.3 s is 6.7% of the steady constant. If encounters are still treated as independent, the surviving fraction after 60 s is $\exp[-n\int_0^{60\,\mathrm s}k(t)\,dt]=0.94\%$, instead of 1.1%. This shift is opposite to that from quencher depletion. In the diffusion limit the transient is larger: $k(t)=k_D[1+R/\sqrt{\pi Dt}]$ adds $8R^2n\sqrt{\pi Dt}=0.60$ to the exponent. The surviving fraction falls from 0.012% to 0.0064%, and the ratio of the two residues rises from about 90 to about 145. Independence of encounters is itself approximate, because all quenchers see the same acid path. A rough estimate with point sinks suggests that this correlation raises the residue by 1 to 2% of its value in the half-rate case and by some 15 to 35% in the diffusion limit.

## Variation 2: an attraction between the partners

**Question.** The pair has an energy $U(r)$ that vanishes at large separation. What replaces the half-rate condition?

**Solution.** Let $u=U/(k_BT)$, where $k_B$ is Boltzmann's constant and $T$ the temperature. The force adds a drift, and the inward flux becomes

$$\Phi=4\pi r^2D\left(\frac{dc}{dr}+c\frac{du}{dr}\right)
=4\pi r^2D\,e^{-u}\frac{d}{dr}\left(ce^u\right).$$

In the steady state $\Phi$ is constant. Divide by $4\pi r^2De^{-u}$ and integrate from $R$ to infinity:

$$n-c(R)e^{u(R)}=\frac{\Phi}{k_D^U},\qquad
k_D^U=\frac{4\pi D}{\int_R^\infty e^{u(r)}r^{-2}dr}.$$

Use $c(R)=\Phi/k_{\rm int}$ and then $\Phi=kn$:

$$\frac1k=\frac1{k_D^U}+\frac{e^{u(R)}}{k_{\rm int}}.$$

The rate is half of the new diffusion limit $k_D^U$ when the two terms are equal:

$$k_{\rm int}e^{-u(R)}=k_D^U.$$

For $U=0$, the integral is $1/R$ and the earlier condition returns.

Consider first a neutral acid and base with assumed dipole moments of 4 and 1 debye, in a medium of relative permittivity 3 at 383 K. Point dipoles aligned for greatest attraction have an energy of $-13.3$ meV at contact, varying as $r^{-3}$; the thermal energy is 33.0 meV. Keeping them aligned at every distance raises $k_D$ by 10%. The contact factor $e^{-u(R)}=1.50$ matters more: the half-rate condition becomes $k_{\rm int}=(1.10/1.50)\,4\pi DR=0.73\times4\pi DR$. For these moments and this point-dipole model, both shifts are upper bounds, since rotation weakens the attraction. If the dipoles rotate freely and their orientations are averaged thermally, $k_D$ rises by only 0.2%, the contact factor is 1.014, and the factor 0.73 becomes 0.99.

Opposite unit charges are very different. For them $u=-r_C/r$, where $r_C$ is the distance at which the attraction equals the thermal energy. Here $r_C=14.5$ nm. Substituting $y=1/r$ in the integral gives

$$\frac{k_D^U}{k_D}=\frac{r_C/R}{1-e^{-r_C/R}}=29.$$

If $k_{\rm int}$ were kept at $4\pi DR$, the factor $e^{r_C/R}$, about $e^{29}$, would make the reaction resistance negligible. The pair would react at essentially its new diffusion limit, not at half of it.

The factor 29 applies to an isolated, unscreened pair in a continuous dielectric. In the example, the typical quencher spacing $n^{-1/3}=3.7$ nm is shorter than $r_C$, so an acid would feel many charged quenchers at once. The factor shows that the force-free result cannot be used for separated ions; it does not predict their rate in a resist.

## Computed results

```
Acid diffusion coefficient: 1.00 nm^2/s
Quencher diffusion coefficient: 0.20 nm^2/s
Mutual diffusion coefficient: 1.20 nm^2/s
Contact distance: 0.50 nm
Quencher concentration: 0.020 nm^-3
Initial acid concentration: 0.002 nm^-3
Bake time: 60 s
Bake temperature: 383 K
Acid diffusion length sqrt(2 D_A t): 10.95 nm
Diffusion-limited constant k_D: 7.5398 nm^3/s
Chosen intrinsic constant k_int: 7.5398 nm^3/s
Surface reaction speed k_int/(4 pi R^2): 2.400 nm/s
Observed constant k: 3.7699 nm^3/s
Diffusion-limited constant, converted: 4.541 L/(mol s)
Observed constant, converted: 2.270 L/(mol s)
Contact quencher concentration: 0.0100 nm^-3
k_int/k_D = 0.1: numerical k/k_D = 0.0909, reaction probability = 0.0909
k_int/k_D = 1.0: numerical k/k_D = 0.5000, reaction probability = 0.5000
k_int/k_D = 10.0: numerical k/k_D = 0.9091, reaction probability = 0.9091
Neutralization rate per acid, half case: 0.0754 s^-1
Neutralization rate per acid, full limit: 0.1508 s^-1
Acid lifetime, half case: 13.26 s
Acid lifetime, full limit: 6.63 s
Acid surviving bake, half case: 1.085 %
Acid surviving bake, full limit: 0.0118 %
Largest relative error in transient test: 1.6e-05
Mean transient rate excess over one half-case lifetime: 6.69 %
Acid surviving bake with transient: 0.937 %
Largest possible quencher depletion: 10.0 %
Acid surviving bake with depletion: 1.537 %
Screening parameter kappa R: 0.1253
Estimated rate increase from screening: 5.90 %
Rate factor if D doubles at fixed k_int: 1.3333
Assumed relative permittivity: 3.0
Assumed acid and base dipoles: 4.0, 1.0 debye
Aligned dipole attraction at contact: 13.32 meV
Thermal energy: 33.00 meV
Factor on k_D, aligned dipoles: 1.099
Coulomb length for opposite unit charges: 14.54 nm
Factor on k_D, opposite unit charges: 29.09
```
